# Equilibrium valley polarisation of bright excitons in a magnetic field

## Problem

A monolayer semiconductor has one bright exciton state in each of its valleys K and K'. A magnetic field of 10 T is applied perpendicular to the layer, and the excitons are at 20 K. The exciton g-factor has magnitude 4.

(a) Find the equilibrium valley polarisation of bright excitons at zero centre-of-mass momentum,

$$P=\frac{N_l-N_h}{N_l+N_h},$$

where $N_l$ and $N_h$ are the populations of the lower and higher valley.

(b) Excitons are created equally in both valleys, live for $\tau=2$ ps, and approach valley equilibrium with a relaxation time $\tau_v=4$ ps. Find the steady polarisation.

(c) Electron-hole exchange couples the valleys with an energy $J=AQ$ at centre-of-mass momentum $Q$, where $A=0.10$ eV nm. The exciton mass $M$ is one electron mass and the exciton energy is 1.65 eV. Find the equilibrium polarisation of excitons that can emit light into vacuum, and that of the whole moving gas.

(d) Without exchange, how much does Bose statistics change the result at a total density of $10^{10}$ cm$^{-2}$?

The g-factor is defined by

$$E_K-E_{K'}=g\mu_BB .$$

The full splitting is therefore $\Delta=|g|\mu_BB$, and each level moves by half of it from their mean. If $g=-4$ and $B>0$, K is the lower valley. Reversing the field exchanges the valleys but leaves $P$, as defined here, positive.

The algebra uses atomic units, $\hbar=e=m_e=1$, in which $\mu_B=1/2$ and $\Delta=|g|B/2$. Numerical energies are in eV and lengths in nm. The mass, exchange slope, density and times are round model inputs.

## First estimate by scaling

The relevant energies are

$$\Delta=4(5.788\times10^{-5})(10)=0.002315\ \text{eV},$$

or 2.315 meV, and $kT=0.001723$ eV. They are comparable, so the polarisation should be a sizeable fraction of one.

To get a number, place the levels at $\mp\Delta/2$ and expand their Boltzmann weights to first order, $e^{\pm\Delta/2kT}\approx1\pm\Delta/2kT$. Their difference divided by their sum is

$$P\approx\frac{\Delta}{2kT}=\frac{1.3434}{2}=0.67 .$$

The expansion parameter is not small. The estimate also grows without limit as $T$ falls, whereas a polarisation cannot exceed one, so some reduction is to be expected.

For part (b), an exciton has time to complete roughly a fraction $\tau/\tau_v=1/2$ of its relaxation. This suggests $0.67/2\approx0.34$.

For part (c), the thermal momentum $Q_T$ is defined by $Q_T^2/2M=kT$, which gives $Q_T=0.2127$ nm$^{-1}$. There the exchange energy is $J_T=0.02127$ eV, far above $\Delta$. The field has to compete with a splitting of about $2J_T$, so the polarisation of the moving gas should be near

$$\frac{\Delta}{2J_T}=\frac{0.002315}{0.04254}\approx0.05 .$$

Light-emitting excitons have much smaller momenta and should stay closer to the result of part (a).

For part (d), quantum statistics matters when the density times the squared thermal wavelength approaches one. Here that product is 0.0278, so a change of at most a few per cent is expected.

## Exact solution

### (a) Two levels in equilibrium

At zero field, time reversal exchanges the valleys, so their exciton energies and masses are equal. With a field, it relates K at $B$ to K' at $-B$, so $E_K-E_{K'}$ is odd in $B$. A shift quadratic in the field is common to both valleys and cancels from their populations. We keep the linear term of the difference.

Let an exciton at $Q=0$ be in the lower level with probability $p_l=(1+P)/2$ and in the higher level with probability $p_h=(1-P)/2$. These add to one and differ by $P$. The mean energy, measured from the midpoint, is

$$U=-\frac{\Delta}{2}p_l+\frac{\Delta}{2}p_h=-\frac{\Delta}{2}P .$$

The entropy is $-k(p_l\ln p_l+p_h\ln p_h)$, so the free energy $F=U-T\,(\text{entropy})$ is

$$F=-\frac{\Delta P}{2}+kT\left[\frac{1+P}{2}\ln\frac{1+P}{2}+\frac{1-P}{2}\ln\frac{1-P}{2}\right].$$

Equilibrium at fixed temperature minimises $F$. When the bracket is differentiated, the first term gives $\frac12\ln\frac{1+P}{2}+\frac12$ and the second gives $-\frac12\ln\frac{1-P}{2}-\frac12$. The constants cancel, leaving

$$\frac{dF}{dP}=-\frac{\Delta}{2}+\frac{kT}{2}\ln\frac{1+P}{1-P}=0 .$$

The second derivative is $kT/(1-P^2)>0$, so this stationary point is a minimum. Hence

$$\frac{1+P}{1-P}=\frac{p_l}{p_h}=e^{\Delta/kT},$$

which is the Boltzmann ratio. Multiplying out gives $1+P=e^{\Delta/kT}-Pe^{\Delta/kT}$, and therefore

$$P=\frac{e^{\Delta/kT}-1}{e^{\Delta/kT}+1}=\tanh\frac{\Delta}{2kT}=\tanh\frac{|g|B}{4kT}.$$

The third form follows on multiplying numerator and denominator by $e^{-\Delta/2kT}$. The last form is in atomic units.

For the given values, $p_h/p_l=e^{-1.3434}=0.2609$. Thus

$$p_l=\frac{1}{1+0.2609}=0.793,\qquad p_h=0.207,$$

$$P=0.793-0.207=0.586\approx0.59 .$$

About four excitons in five occupy the lower valley. The polarisation is the difference of the two fractions, not the larger fraction itself.

Other exciton levels, such as optically dark ones, do not alter this ratio if all levels are in equilibrium at the same temperature. Each then has population $N_j=Ce^{-E_j/kT}$ with a common factor $C$, which cancels between the two bright levels. This holds even if the bright levels exchange population only through the others. Dark levels do change how many excitons are bright, and they can change the time needed to reach equilibrium.

### (b) Finite lifetime

Let $r_d$ be the transition rate from the higher to the lower valley and $r_u$ the reverse rate. With a total creation rate $G$ shared equally,

$$\dot N_l=\frac G2-\frac{N_l}{\tau}-r_uN_l+r_dN_h,$$

$$\dot N_h=\frac G2-\frac{N_h}{\tau}+r_uN_l-r_dN_h .$$

Define $N=N_l+N_h$ and $D=N_l-N_h$. Subtracting the equations removes $G$:

$$\dot D=-\frac D\tau-2r_uN_l+2r_dN_h .$$

Since $N_l=(N+D)/2$ and $N_h=(N-D)/2$, this becomes

$$\dot D=-\frac D\tau-(r_d+r_u)D+(r_d-r_u)N .$$

The valley relaxation time is therefore $\tau_v=1/(r_d+r_u)$. Without creation and recombination, the populations must settle to the Boltzmann ratio, which requires $r_u/r_d=e^{-\Delta/kT}$. It follows that

$$\frac{r_d-r_u}{r_d+r_u}=\frac{1-e^{-\Delta/kT}}{1+e^{-\Delta/kT}}=P .$$

Thus $r_d-r_u=P/\tau_v$. Setting $\dot D=0$ gives $D(1/\tau+1/\tau_v)=NP/\tau_v$, or

$$P_{\rm steady}=\frac{P}{1+\tau_v/\tau}=\frac{0.586}{1+4/2}=0.195 .$$

When $\tau_v\ll\tau$ the equilibrium value is recovered. When $\tau_v\gg\tau$ the polarisation tends to zero, because both valleys are fed equally and the excitons vanish before they can redistribute.

### (c) Exchange at finite momentum

The optical dipoles of K and K' are proportional to $(1,i)$ and $(1,-i)$. A dipole wave of momentum $\mathbf Q$ carries a charge density proportional to $\mathbf Q\cdot\mathbf d$. If $\mathbf Q$ makes an angle $\phi$ with the x axis, this product is proportional to $Qe^{i\phi}$ for K and $Qe^{-i\phi}$ for K'. The two-dimensional Coulomb interaction supplies a factor $2\pi/Q$. The product of two charge densities and this factor is proportional to $Q$, which is the reason for $J=AQ$. This linear form neglects the growth of the layer's own screening with $Q$; it is used here as a model at all momenta. The off-diagonal element has the phase $e^{-2i\phi}$.

Taking K as the lower valley, the Hamiltonian is

$$H=\frac{Q^2}{2M}+J+h,\qquad
h=\begin{pmatrix}-\Delta/2&Je^{-2i\phi}\\Je^{2i\phi}&\Delta/2\end{pmatrix}.$$

Multiplying $h$ by itself cancels the off-diagonal terms and gives $h^2=(\Delta^2/4+J^2)I$, where $I$ is the unit matrix. The eigenvalues of $h$ are therefore $\pm S/2$, with

$$S=\sqrt{\Delta^2+4J^2}.$$

Because $h^2=(S/2)^2I$, the even and odd powers in the exponential series sum to

$$e^{-h/kT}=I\cosh\frac{S}{2kT}-\frac{2h}{S}\sinh\frac{S}{2kT}.$$

The valley operator is $\sigma_z=\mathrm{diag}(1,-1)$. Its trace is zero, and $\mathrm{tr}(\sigma_zh)=-\Delta$. Dividing the trace of $\sigma_ze^{-h/kT}$ by that of $e^{-h/kT}$, we find

$$P(Q)=\frac{(2\Delta/S)\sinh(S/2kT)}{2\cosh(S/2kT)}=\frac{\Delta}{S}\tanh\frac{S}{2kT}.$$

At $Q=0$, $S=\Delta$ and part (a) returns. At larger $Q$, the factor $\Delta/S$ describes the mixing of the valleys. The hyperbolic tangent describes the thermal occupation of the two mixed branches.

The average over a range of momenta uses the two-dimensional measure $Q\,dQ$ and the thermal weight of both branches:

$$\bar P=\frac{\int Q\,dQ\,w(Q)P(Q)}{\int Q\,dQ\,w(Q)},$$

$$w(Q)=2e^{-(Q^2/2M+J)/kT}\cosh\frac{S}{2kT}.$$

A photon emitted into vacuum can carry at most the in-plane momentum $Q_L=E_X/c$, where $E_X$ is the exciton energy. For 1.65 eV this is 0.00836 nm$^{-1}$. Integrating up to $Q_L$ gives $\bar P=0.57$. Integrating over all momenta gives $\bar P=0.092$.

The whole-gas result has a simple limit. If $J_T$ is much larger than $\Delta$ and $kT$, nearly all the thermal weight is in the lower branch. Over most momenta $S\approx2J$, so $P(Q)\approx\Delta/2AQ$. The lower-branch energy is $Q^2/2M+J-S/2\approx Q^2/2M$, so its weight is $e^{-Q^2/Q_T^2}$. Then

$$\bar P\approx\frac{\Delta}{2A}\,
\frac{\int_0^\infty e^{-Q^2/Q_T^2}dQ}{\int_0^\infty Qe^{-Q^2/Q_T^2}dQ}
=\frac{\Delta}{2A}\,\frac{\sqrt\pi Q_T/2}{Q_T^2/2}
=\frac{\sqrt\pi\,\Delta}{2J_T}.$$

Numerically this is $1.772(0.002315)/0.04254=0.096$, close to the full integral. Since $Q_T=\sqrt{2MkT}$, the whole-gas polarisation in this limit varies as $B/\sqrt T$, not as a function of $B/T$.

### (d) Bose statistics

Now omit exchange. The two valleys then differ in energy by $\Delta$ at every momentum, so Boltzmann statistics gives the whole gas the same polarisation as part (a), 0.586. This is the value with which the Bose result for the whole gas is compared. Measure energies from the bottom of the lower valley. For a valley whose bottom lies at $\epsilon$, the Bose occupation at fugacity $z$ gives the density

$$n(\epsilon)=\int_0^\infty\frac{Q\,dQ}{2\pi}\,
\frac{ze^{-(\epsilon+Q^2/2M)/kT}}{1-ze^{-(\epsilon+Q^2/2M)/kT}} .$$

Put $u=Q^2/2MkT$, so that $Q\,dQ=MkT\,du$, and write $a=ze^{-\epsilon/kT}$. The integrand $ae^{-u}/(1-ae^{-u})$ is the derivative of $\ln(1-ae^{-u})$. Evaluating the limits gives

$$n(\epsilon)=-\frac{1}{\lambda^2}\ln\left(1-ze^{-\epsilon/kT}\right),\qquad
\lambda^2=\frac{2\pi}{MkT}.$$

Here $\lambda^2=277.8$ nm$^2$. The total density fixes $z$ through $n(0)+n(\Delta)=10^{10}$ cm$^{-2}$, which gives $z=0.0218$ and a polarisation of 0.589.

The small change can be checked by expansion. Let $r=e^{-\Delta/kT}$. To second order in $z$, the two densities are proportional to $z+z^2/2$ and $zr+z^2r^2/2$. Hence

$$P_B\approx\frac{(1-r)+z(1-r^2)/2}{(1+r)+z(1+r^2)/2}.$$

Taking out $P=(1-r)/(1+r)$ and keeping the first power of $z$ gives

$$P_B\approx P\left[1+\frac z2\left((1+r)-\frac{1+r^2}{1+r}\right)\right]
=P\left(1+\frac{zr}{1+r}\right).$$

The last step uses $(1+r)^2-(1+r^2)=2r$. Since $r/(1+r)=p_h=0.207$, the relative increase is $0.0218(0.207)=0.0045$. The increase is positive because Bose occupation favours the more populated valley.

## Comparison and range of validity

For part (a), the linear estimate 0.67 exceeds the exact two-level result 0.586 by 15 per cent of the latter. With $y=\Delta/2kT=0.672$, the series is

$$\tanh y=y-\frac{y^3}{3}+\cdots .$$

The cubic term is $-0.101$ and brings the estimate to 0.571, slightly below the exact value; the higher terms supply the remaining 0.015. The net reduction from the linear estimate is saturation. The lower valley already holds most of the excitons, and fewer remain to be transferred.

The two limits show where each description applies. For $\Delta\ll kT$, $P\approx\Delta/2kT$ and doubling the field doubles the polarisation. For $\Delta\gg kT$, $P\approx1-2e^{-\Delta/kT}$ and the missing polarisation is exponentially small. The present case lies between them.

Saturation also reduces the sensitivity to the inputs. Differentiating the hyperbolic tangent gives

$$\delta P=(1-P^2)\,y\left(\frac{\delta |g|}{|g|}+\frac{\delta B}{B}-\frac{\delta T}{T}\right)$$

for small changes. The factor $(1-P^2)y$ is 0.44. A 5 per cent change in $|g|$ therefore moves $P$ by about 0.022, in agreement with the values 0.564 at $|g|=3.8$ and 0.608 at $|g|=4.2$, with field and temperature held fixed. An exciton temperature 1 K above the assumed 20 K lowers $P$ by about the same amount.

For part (b), the estimate 0.34 is well above 0.195. Part of the excess comes from the linear value 0.67. The rest comes from using $\tau/\tau_v=1/2$ in place of $\tau/(\tau+\tau_v)=1/3$; the two agree when $\tau\ll\tau_v$, which is not the case here.

For part (c), the scaling value 0.05 for the whole gas has the right order but misses the factor $\sqrt\pi$. That factor arises because slow excitons, which are more polarised, contribute to the average of $1/Q$.

The small reduction for light-emitting excitons can also be understood. At $Q_L$, $J=0.000836$ eV, so $J^2/\Delta^2=0.130$. For small $J$, $S\approx\Delta+2J^2/\Delta$. Inserting this in $\ln P(Q)$ and using $d\ln\tanh(S/2kT)/dS=1/[kT\sinh(S/kT)]$ gives

$$\frac{\delta P}{P}\approx-\frac{2J^2}{\Delta^2}
\left[1-\frac{\Delta/kT}{\sinh(\Delta/kT)}\right].$$

The bracket is 0.25: the wider gap improves the thermal ordering and offsets much of the loss from mixing. If the variation of the thermal weight $w(Q)$ is neglected, the measure $Q\,dQ$ gives a mean of $Q^2$ up to $Q_L$ of $Q_L^2/2$. The mean reduction is then about $0.130(0.25)=0.032$, or about 3 per cent of $P$; the full integral gives 0.029. This treatment uses the instantaneous Coulomb interaction. That approximation fails for $Q<Q_L$. With retardation, the factor $Q$ in the longitudinal shift $2AQ$ becomes $\sqrt{Q^2-Q_L^2}$, and the transverse state acquires a term proportional to $Q_L^2/\sqrt{Q^2-Q_L^2}$. Both are imaginary inside the light cone, so there this coupling produces radiative decay and no real splitting. The 3 per cent reduction is therefore a feature of the instantaneous model, and 0.57 shows only that exchange energies at these momenta are too small to remove the polarisation. For a layer in vacuum, the same slope $A$ implies a radiative lifetime at $Q=0$ of $1/(4AQ_L)\approx0.2$ ps, shorter than both times of part (b). Excitons inside the light cone therefore need not be in equilibrium, and 0.57 is not a calculation of the emitted light's polarisation.

For part (d), the density criterion gave an upper scale of a few per cent. The actual change is about 0.5 per cent of $P$. At fixed fugacity, Bose statistics raises the lower-valley density by a fraction $z/2=0.011$ and the upper-valley density by $zr/2=0.003$, so their ratio rises by about 0.8 per cent. Since $P=(R-1)/(R+1)$ for a population ratio $R$, a small relative change of $R$ changes $P$ by the fraction $(1-P^2)/2P=0.56$ of it, which gives the 0.5 per cent.

The parameters are in the regime of monolayer MoSe$_2$, for which an exciton energy near 1.6 eV, a g-factor magnitude near 4 and a mass of order one electron mass are rough typical values. The exchange slope and the two times are less certain and depend on the sample and its surroundings. The linear law $J=AQ$ also requires $r_0Q\ll1$, where $r_0$ is the screening length of the layer. In a suspended layer $r_0$ is about 5 nm, so the condition fails at the thermal momentum. Replacing $J$ by $AQ/(1+r_0Q)$ with this $r_0$ raises the whole-gas polarisation from 0.09 to about 0.15, while the value for light-emitting excitons stays at 0.57. The temperature law changes too: $\Delta/2J$ becomes $\Delta/2AQ+\Delta r_0/2A$, and the second term does not depend on $Q$. In the limit of strong exchange it adds a part independent of temperature, so the $B/\sqrt T$ law holds only where $J=AQ$ does. One assumption that can fail in an optical experiment is that valley equilibrium is reached before recombination. For the times chosen here, its failure moves the result from 0.59 to 0.20. A measured polarisation below 0.59 therefore does not by itself imply a smaller g-factor. These corrections were calculated separately and should not be added; a joint treatment would need momentum-dependent relaxation and emission rates. The numerical output below lists the values used, apart from $r_0$, the results with screened exchange and the radiative lifetime implied by $A$.

## Computed results

```
g-factor magnitude: 4.0
magnetic field: 10.0 T
temperature: 20.0 K
Bohr magneton: 5.788382e-05 eV/T
valley splitting: 0.002315 eV
valley splitting, converted: 2.315 meV
thermal energy: 0.001723 eV
splitting / thermal energy: 1.3434
upper / lower population: 0.2609
lower-valley fraction: 0.7931
upper-valley fraction: 0.2069
equilibrium polarisation: 0.5861
equilibrium polarisation, converted: 58.6 percent
free-energy minimum polarisation: 0.5861
four-level master-equation polarisation: 0.5861
linear estimate of polarisation: 0.6717
polarisation for g magnitude 3.8: 0.5636
polarisation for g magnitude 4.2: 0.6077
exciton lifetime: 2.0 ps
valley relaxation time: 4.0 ps
lifetime-limited polarisation: 0.1954
exciton energy: 1.65 eV
exciton mass: 1.0 electron masses
exchange slope: 0.10 eV nm
light-cone momentum: 0.00836 1/nm
thermal momentum: 0.2127 1/nm
exchange J at light-cone edge: 0.000836 eV
exchange J at thermal momentum: 0.02127 eV
light-cone polarisation with exchange: 0.5690
whole-cloud polarisation with exchange: 0.0922
whole-cloud polarisation from Q grid: 0.0922
exciton density: 1.0e+10 cm^-2
thermal length squared: 277.8 nm^2
density times thermal length squared: 0.0278
fugacity: 0.02183
polarisation with Bose statistics: 0.5888
Bose change of polarisation: 0.00267
```
